**Voltage and peak temperature of an insulated metallic filament**

The program tests $T_{\rm peak}^2=T_0^2+V^2/(4L)$, where $V$ is the voltage between terminals at temperature $T_0$ and $L$ is the Lorenz number in $\kappa=L\sigma T$. It asserts that transport moments reproduce $L$ within 0.5% for a metallic test case. It also asserts that one-dimensional solutions with three different conductivity laws agree with the formula within 0.05 K, and that a constant thermal conductivity gives a clearly different peak. In a notched, non-uniform two-dimensional conductor, the local form of the law must hold at every node within 0.001 K. The output gives 1005.5 K at 0.3 V with 300 K terminals. For a rough example filament, lattice conduction and oxide loss lower the peak to 874 K if electrons and lattice share one temperature. With two separate temperatures, the electron peak is 956 to 998 K and the lattice peak 336 to 532 K for the two coupling strengths used. These estimates take each temperature as uniform across the filament and thermal contact as perfect at every interface. Thermal resistance at the interfaces would make the lattice hotter. In a filament only 5 nm long, electrons can leave before they thermalize, so the electron temperature is a measure of their mean energy and need not describe a thermal distribution.

## Program and output

```python
"""
Peak temperature of a laterally insulated metallic breakdown filament.

Result under test:  T_peak^2 = T0^2 + V^2 / (4 L),
and at every point  T^2 = T0^2 + (V^2/4 - phi^2) / L.
  V    voltage between two terminal surfaces, both at temperature T0
  phi  electric potential, +V/2 and -V/2 on the terminals
  L    Lorenz number in kappa = L sigma T (Wiedemann-Franz law)
  sigma, kappa  electrical and thermal conductivity
The tests solve the charge and heat balances directly. The program then
sizes some effects that the law neglects, for one rough example filament.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_bvp
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import spsolve
from scipy.special import k0e, k1e

kB, e, h, hbar = const.k, const.e, const.h, const.hbar
lorenz = np.pi**2 / 3 * (kB / e)**2
T0, V = 300.0, 0.3


def peak_law(voltage, L=lorenz):
    return np.sqrt(T0**2 + voltage**2 / (4 * L))


def local_law(phi, voltage=V):
    return np.sqrt(T0**2 + (voltage**2 / 4 - phi**2) / lorenz)


T_peak = peak_law(V)


def show(label, value, unit, fmt=".1f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


# ---- Lorenz number from transport moments, sigma(energy) ~ energy^1.5 ----
mu_eV, T_test = 5.0, 1000.0
mu_reduced = mu_eV * e / (kB * T_test)


def moment(n):
    return quad(lambda x: (1 + x / mu_reduced)**1.5 * x**n
                / (4 * np.cosh(x / 2)**2), -35, 35,
                points=[0.0], limit=200)[0]


K0m, K1m, K2m = moment(0), moment(1), moment(2)
lorenz_quad = (K2m / K0m - (K1m / K0m)**2) * (kB / e)**2
# the remaining difference is of order (kB T / mu)^2
assert abs(lorenz_quad / lorenz - 1) < 5e-3


# ---- One-dimensional balances, solved as a boundary-value problem ----
# Scaled variables: x/length, phi/V, T/T0, heat flux, current density.
def peak_1d(sigma_of, kappa_of, seebeck_slope=0.0):
    heating = V**2 / (lorenz * T0**2)
    b = seebeck_slope * T0**2 / V      # Seebeck coefficient = slope * T

    def rhs(x, y, p):
        phi, temp, flux = y
        j = p[0]
        s = sigma_of(temp)
        dtemp = -heating * flux / kappa_of(temp)
        dphi = -j / s - b * temp * dtemp
        dflux = j**2 / s - b * temp * j * dtemp
        return np.vstack([dphi, dtemp, dflux])

    def ends(left, right, p):
        return np.array([left[0] - 0.5, right[0] + 0.5,
                         left[1] - 1, right[1] - 1])

    x = np.linspace(0, 1, 101)
    guess = np.vstack([0.5 - x, 1 + 9 * x * (1 - x), x - 0.5])
    sol = solve_bvp(rhs, ends, x, guess, p=[1.0], tol=1e-7, max_nodes=20000)
    assert sol.success, sol.message
    return T0 * sol.sol(np.linspace(0, 1, 4001))[1].max()


peaks_1d = {}
for power in (0, -1, 1):
    peaks_1d[power] = peak_1d(lambda t, p=power: t**p,
                              lambda t, p=power: t**(p + 1))
    assert abs(peaks_1d[power] - T_peak) < 0.05
# counter-case: constant kappa breaks the Wiedemann-Franz law
peak_const_kappa = peak_1d(lambda t: t**0, lambda t: t**0)
rise_const_kappa = V**2 / (8 * lorenz * T0)
assert abs(peak_const_kappa - T0 - rise_const_kappa) < 0.05
assert abs(peak_const_kappa - T_peak) > 300

# ---- Notched, non-uniform two-dimensional conductor ----
ny, nx = 15, 41
active = np.ones((ny, nx), bool)
active[:6, 10:18] = False
active[10:, 24:31] = False
index = -np.ones((ny, nx), int)
index[active] = np.arange(active.sum())
rows, cols = np.nonzero(active)
n_nodes = len(rows)
pairs = []
for first, second in ((index[:, :-1], index[:, 1:]),
                      (index[:-1, :], index[1:, :])):
    keep = (first >= 0) & (second >= 0)
    pairs.append(np.column_stack([first[keep], second[keep]]))
links = np.vstack(pairs)
n_links = len(links)
link_id = np.arange(n_links)
difference = coo_matrix(
    (np.r_[-np.ones(n_links), np.ones(n_links)],
     (np.r_[link_id, link_id], np.r_[links[:, 0], links[:, 1]])),
    shape=(n_links, n_nodes)).tocsr()
terminal = (cols == 0) | (cols == nx - 1)
free = np.nonzero(~terminal)[0]
fixed = np.nonzero(terminal)[0]
sigma_base = 1 + 4 * cols / (nx - 1) + 0.5 * np.sin(rows)


def solve_network(conductance, source, boundary):
    matrix = (difference.T @ diags(conductance) @ difference).tocsr()
    out = boundary.copy()
    out[free] = spsolve(matrix[free][:, free].tocsc(),
                        source[free] - matrix[free][:, fixed]
                        @ boundary[fixed])
    return out


phi_edge = np.where(cols == 0, V / 2, -V / 2)
temp = np.where(terminal, T0, 600.0)
for sweep in range(100):
    sigma_node = sigma_base * (T0 / temp)**0.5
    g = sigma_node[links].mean(axis=1)
    phi = solve_network(g, np.zeros(n_nodes), phi_edge)
    joule = 0.5 * abs(difference).T @ (g * (difference @ phi)**2)
    kappa_link = lorenz * g * temp[links].mean(axis=1)
    new = solve_network(kappa_link, joule, np.full(n_nodes, T0))
    change = np.abs(new - temp).max()
    temp = 0.5 * (temp + new)
    if change < 1e-8:
        break
assert change < 1e-5
network_error = np.abs(temp - local_law(phi)).max()
assert network_error < 1e-3
# the node nearest to phi = 0 lies slightly off it on a finite grid
assert abs(temp.max() - T_peak) < 5
hot_position = cols[temp.argmax()] / (nx - 1)
assert abs(hot_position - 0.5) > 0.05

# ---- Example filament: rough values, between two metal electrodes ----
length, radius, sigma = 5e-9, 1.5e-9, 1e6
kappa_phonon, kappa_oxide = 2.0, 1.0
resistance = length / (sigma * np.pi * radius**2)
current = V / resistance


# Oxide heat loss: each sine mode along the filament decays radially as the
# modified Bessel function K0, because the electrode planes stay at T0.
def radial_slope(ka):
    return k1e(ka) / k0e(ka)


ka = np.pi * radius / length
r = np.linspace(ka, ka + 20, 400)
radial = solve_bvp(lambda r, y: np.vstack([y[1] / r, r * y[0]]),
                   lambda a, b: np.array([a[0] - 1, b[0]]),
                   r, np.vstack([np.exp(ka - r), -r * np.exp(ka - r)]),
                   tol=1e-8, max_nodes=20000)
assert radial.success
assert abs(-radial.y[1, 0] / ka - radial_slope(ka)) < 1e-5

N = 99
dx = length / (N + 1)
second_diff = (np.diag(-2 * np.ones(N)) + np.diag(np.ones(N - 1), 1)
               + np.diag(np.ones(N - 1), -1)) / dx**2
n = np.arange(1, N + 1)
sines = np.sqrt(2 / (N + 1)) * np.sin(np.pi * np.outer(n, n) / (N + 1))
k_mode = n * np.pi / length
loss_per_kappa = 2 / radius * (sines * (k_mode * radial_slope(
    k_mode * radius))) @ sines


def two_temperatures(k_ph, k_ox, coupling):
    """Peak electron and lattice temperature, uniform over the section."""
    heat = sigma * (V / length)**2
    Te = local_law(V * (0.5 - n / (N + 1)))
    Tl = Te.copy()
    lattice = k_ph * second_diff - k_ox * loss_per_kappa
    eye = np.eye(N)
    for step in range(60):
        f_e = (lorenz * sigma / 2 * second_diff @ (Te**2 - T0**2)
               + heat - coupling * (Te - Tl))
        f_l = lattice @ (Tl - T0) + coupling * (Te - Tl)
        jac = np.block([
            [lorenz * sigma * second_diff * Te - coupling * eye,
             coupling * eye],
            [coupling * eye, lattice - coupling * eye]])
        delta = np.linalg.solve(jac, -np.r_[f_e, f_l])
        Te, Tl = Te + delta[:N], Tl + delta[N:]
        if np.abs(delta).max() < 1e-5:
            break
    assert np.abs(delta).max() < 1e-3
    return Te.max(), Tl.max()


locked = 1e25      # so strong that both temperatures coincide
peak_bare = two_temperatures(0, 0, locked)[0]
assert abs(peak_bare - T_peak) < 0.05
peak_ph = two_temperatures(kappa_phonon, 0, locked)[0]
peak_ox = two_temperatures(0, kappa_oxide, locked)[0]
peak_both = two_temperatures(kappa_phonon, kappa_oxide, locked)[0]
assert peak_both < min(peak_ph, peak_ox) < T_peak
couplings = (1e17, 1e18)
split = [two_temperatures(kappa_phonon, kappa_oxide, G) for G in couplings]
for Te_max, Tl_max in split:
    assert Tl_max < Te_max - 100 and Te_max < T_peak

# Electrodes of the same metal: each junction is idealized as an
# equipotential disc, so the end temperature is an approximate mean
spread = 1 / (4 * sigma * radius)
total_resistance = resistance + 2 * spread
V_filament = V * resistance / total_resistance
T_end = local_law(V_filament / 2)
V_total = V * total_resistance / resistance
seebeck_slope = 1e-8
peak_thomson = peak_1d(lambda t: t**0, lambda t: t, seebeck_slope)
assert abs(peak_thomson / T_peak - 1) < 0.02
k_fermi = 1.2e10
free_path = 3 * np.pi**2 * hbar * sigma / (e**2 * k_fermi**2)
ballistic = h / (2 * e**2) * 4 / (k_fermi * radius)**2

# ---- Printed numbers ----
show("Lorenz number, pi^2/3 (kB/e)^2", lorenz, "V^2/K^2", ".4e")
show("Chemical potential in moment test", mu_eV, "eV")
show("Temperature in moment test", T_test, "K", ".0f")
show("Lorenz number from moments", lorenz_quad, "V^2/K^2", ".4e")
show("Terminal temperature T0", T0, "K", ".0f")
show("Voltage V", V, "V")
show("T0^2", T0**2, "K^2", ".3e")
show("V^2/(4L)", V**2 / (4 * lorenz), "K^2", ".4e")
show("PEAK TEMPERATURE from law", T_peak, "K")
show("Temperature where phi = V/4", local_law(V / 4), "K")
show("Voltage for a 1000 K peak",
     2 * np.sqrt(lorenz * (1000.0**2 - T0**2)), "V", ".4f")
show("High-voltage slope 1/(2 sqrt L)", 0.5 / np.sqrt(lorenz), "K/V", ".0f")
for volts in (0.1, 0.2, 0.5):
    show(f"Peak from law at {volts} V", peak_law(volts), "K")
for power, value in peaks_1d.items():
    show(f"1D solution, sigma ~ T^{power}, peak", value, "K", ".2f")
show("1D solution, constant kappa = L sigma T0, peak",
     peak_const_kappa, "K")
show("2D notched conductor, largest error of law", network_error, "K", ".1e")
show("2D notched conductor, hottest node", temp.max(), "K")
show("2D hot spot, fraction of length", hot_position, "", ".3f")
show("Filament length", length * 1e9, "nm")
show("Filament radius", radius * 1e9, "nm")
show("Filament conductivity", sigma, "S/m", ".1e")
show("Filament resistance", resistance, "ohm", ".0f")
show("Current", current * 1e3, "mA", ".3f")
show("Power", V * current * 1e6, "uW", ".0f")
show("Electron kappa at peak", lorenz * sigma * T_peak, "W/(m K)")
show("Phonon kappa of filament", kappa_phonon, "W/(m K)")
show("Oxide kappa", kappa_oxide, "W/(m K)")
show("Peak with phonon conduction only", peak_ph, "K", ".0f")
show("Peak with oxide loss only", peak_ox, "K", ".0f")
show("Peak with both, one temperature", peak_both, "K", ".0f")
for G, (Te_max, Tl_max) in zip(couplings, split):
    show("Electron-lattice coupling", G, "W/(m^3 K)", ".0e")
    show("  electron peak", Te_max, "K", ".0f")
    show("  lattice peak", Tl_max, "K", ".0f")
show("Spreading resistance per electrode", spread, "ohm", ".0f")
show("Filament share of 0.3 V total", V_filament, "V", ".3f")
show("  filament end temperature", T_end, "K", ".0f")
show("Total voltage if filament alone has 0.3 V", V_total, "V", ".3f")
show("  peak temperature then", peak_law(V_total), "K", ".0f")
show("Seebeck coefficient at 1000 K", seebeck_slope * 1000 * 1e6, "uV/K")
show("Peak shift by Thomson effect, uniform metal", peak_thomson - T_peak, "K", ".2f")
show("Peak with L raised by 10 %", peak_law(V, 1.1 * lorenz), "K", ".0f")
show("Peak with L lowered by 10 %", peak_law(V, 0.9 * lorenz), "K", ".0f")
show("Fermi wave number", k_fermi * 1e-9, "1/nm")
show("Electron mean free path", free_path * 1e9, "nm", ".2f")
show("Ballistic contact resistance", ballistic, "ohm", ".0f")
print("OK")
```

Running it gives:

```
Lorenz number, pi^2/3 (kB/e)^2: 2.4430e-08 V^2/K^2
Chemical potential in moment test: 5.0 eV
Temperature in moment test: 1000 K
Lorenz number from moments: 2.4405e-08 V^2/K^2
Terminal temperature T0: 300 K
Voltage V: 0.3 V
T0^2: 9.000e+04 K^2
V^2/(4L): 9.2100e+05 K^2
PEAK TEMPERATURE from law: 1005.5 K
Temperature where phi = V/4: 883.6 K
Voltage for a 1000 K peak: 0.2982 V
High-voltage slope 1/(2 sqrt L): 3199 K/V
Peak from law at 0.1 V: 438.6 K
Peak from law at 0.2 V: 706.6 K
Peak from law at 0.5 V: 1627.4 K
1D solution, sigma ~ T^0, peak: 1005.48 K
1D solution, sigma ~ T^-1, peak: 1005.48 K
1D solution, sigma ~ T^1, peak: 1005.48 K
1D solution, constant kappa = L sigma T0, peak: 1835.0 K
2D notched conductor, largest error of law: 4.1e-09 K
2D notched conductor, hottest node: 1005.5 K
2D hot spot, fraction of length: 0.350
Filament length: 5.0 nm
Filament radius: 1.5 nm
Filament conductivity: 1.0e+06 S/m
Filament resistance: 707 ohm
Current: 0.424 mA
Power: 127 uW
Electron kappa at peak: 24.6 W/(m K)
Phonon kappa of filament: 2.0 W/(m K)
Oxide kappa: 1.0 W/(m K)
Peak with phonon conduction only: 951 K
Peak with oxide loss only: 919 K
Peak with both, one temperature: 874 K
Electron-lattice coupling: 1e+17 W/(m^3 K)
  electron peak: 998 K
  lattice peak: 336 K
Electron-lattice coupling: 1e+18 W/(m^3 K)
  electron peak: 956 K
  lattice peak: 532 K
Spreading resistance per electrode: 167 ohm
Filament share of 0.3 V total: 0.204 V
  filament end temperature: 765 K
Total voltage if filament alone has 0.3 V: 0.441 V
  peak temperature then: 1443 K
Seebeck coefficient at 1000 K: 10.0 uV/K
Peak shift by Thomson effect, uniform metal: -0.10 K
Peak with L raised by 10 %: 963 K
Peak with L lowered by 10 %: 1055 K
Fermi wave number: 12.0 1/nm
Electron mean free path: 0.84 nm
Ballistic contact resistance: 159 ohm
OK
```
